**Quantum-well transparency with a Hermitian ladder interaction**

For thermal electrons and holes at one common temperature, the zero-dephasing continuum response is Im χ = πDN|Γ|² on the energy shell, so gain turns into absorption at the quasi-Fermi-level separation μ. Here D is the pair density of states per spin, N = 1 − f_e − f_h is the occupation factor, and Γ is the dipole dressed by the interaction V. The program asserts this formula against χ computed from its definition at eight photon energies, and against finite-dephasing quadrature extrapolated to zero at one of them. It also asserts that the ladder modes are real, that their residues have the sign of their energy relative to μ, and that the crossing shift obeys its small-dephasing law. Control cases assert that a complex interaction or mismatched energies move the crossing, and that consistent energies bring it back to μ within the dephasing energy. For the model well, the output gives μ = 0.9290 eV and a Coulomb enhancement |Γ/d|² of 1.59 there, where d is the bare dipole. With a constant dephasing time of 100 fs the computed crossing lies 0.51 meV below μ, and the ratio of shift to dephasing energy tends to −0.0675. This shift is an artefact of the Lorentzian line shape that a constant dephasing energy implies. In quasi-equilibrium, detailed balance keeps transparency at μ whatever the true line shape.

## Numerical check

```python
"""
Result under test: for a quantum well with Fermi occupations f_e, f_h at one common temperature and a static
Hermitian electron-hole ladder interaction V, the polarization p obeys
    (x - w - i*gamma) p = N * Gamma,   Gamma = d + V p,   N = 1 - f_e - f_h,
and the susceptibility chi = sum d p has, for gamma -> 0 in the continuum,
    Im chi = pi * D * N * |Gamma|^2  taken on shell (x = w),
so gain turns into absorption at the quasi-Fermi-level separation.
Symbols: x pair energy above the transition edge, w photon energy above the edge,
D pair density of states per spin, d dipole relative to its edge value,
gamma dephasing energy. Energies in eV, lengths in nm.
"""
import numpy as np
from scipy import constants as C
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

# rough typical parameters of a 1550 nm InGaAsP/InP well
EDGE, WIDTH, TEMP = 0.80, 6.0, 300.0
ME, MH, MH_Z = 0.045, 0.15, 0.40
EPS, INDEX, DIPOLE = 13.0, 3.5, 0.8
DENS = 0.02                        # nm^-2
KMAX = 5.0                         # nm^-1, momentum cut-off of the model

HB2 = C.hbar**2 / (C.m_e * C.e) * 1e18       # hbar^2/m0 in eV nm^2
COUL = C.e / C.epsilon_0 * 1e9               # e^2/eps0 in eV nm
HBARC = C.hbar * C.c / C.e * 1e9             # eV nm
KB = C.k / C.e
KT = KB * TEMP
MR = ME * MH / (ME + MH)
D = MR / (2 * np.pi * HB2)
XMAX = HB2 * KMAX**2 / (2 * MR)


def level(mass, temp):
    """Quasi-Fermi level of one parabolic subband at the chosen density."""
    t = KB * temp
    return t * np.log(np.expm1(DENS * np.pi * HB2 / (mass * t)))


MU_E, MU_H = level(ME, TEMP), level(MH, TEMP)
MU = MU_E + MU_H
for mass, mu in ((ME, MU_E), (MH, MU_H)):
    count = mass / (np.pi * HB2) * quad(lambda e: expit((mu - e) / KT), 0, 1.5,
                                        points=[max(mu, 0.01)])[0]
    assert abs(count / DENS - 1) < 1e-7

KAPPA = COUL / (2 * EPS) * (ME * expit(MU_E / KT) + MH * expit(MU_H / KT)) / (np.pi * HB2)


def f_e(x):
    return expit((MU_E - x * MR / ME) / KT)


def f_h(x):
    return expit((MU_H - x * MR / MH) / KT)


def inversion(x):
    return 1 - f_e(x) - f_h(x)


def dipole(x):
    return 1 / (1 + x / EDGE)


def momentum(x):
    return np.sqrt(2 * MR * x / HB2)


def grid(k0, n=28):
    """Panel Gauss grid refined on both sides of the resonant momentum k0."""
    cuts = [0, .7*k0, .93*k0, k0, 1.07*k0, 1.3*k0, 1.3*k0 + .3, 1.3*k0 + 1.2, KMAX]
    t, w = np.polynomial.legendre.leggauss(n)
    k = np.concatenate([(a + b)/2 + (b - a)/2*t for a, b in zip(cuts, cuts[1:])])
    wk = np.concatenate([(b - a)/2*w for a, b in zip(cuts, cuts[1:])])
    return k, HB2 * k**2 / (2 * MR), HB2 * k / MR * wk


def potential(k1, k2, n=40):
    """Angular average of the screened two-dimensional Coulomb potential."""
    t, w = np.polynomial.legendre.leggauss(n)
    a = np.asarray(k1)[:, None]**2 + np.asarray(k2)[None, :]**2
    b = 2 * np.outer(k1, k2)
    total = np.zeros_like(a)
    for c, wt in zip(np.cos(np.pi * (t + 1) / 2), w / 2):
        total += wt / (np.sqrt(np.maximum(a - b * c, 0)) + KAPPA)
    return COUL / (2 * EPS) * total


def solve_limit(w, factor=1.0, n=28, n_angle=40):
    """Zero-dephasing ladder: singularity subtracted, delta part kept."""
    k0 = momentum(w)
    k, x, wx = grid(k0, n)
    prop = wx / (x - w)
    pole = -prop.sum() + np.log((XMAX - w) / w) + 1j * np.pi
    prop = D * np.append(prop, pole)
    ks, xs = np.append(k, k0), np.append(x, w)
    v = potential(ks, ks, n_angle)
    pn = prop * inversion(xs)
    gam = np.linalg.solve(np.eye(len(xs)) - factor * v * pn, dipole(xs).astype(complex))
    y = pn * gam
    return dipole(xs) @ y, gam[-1], y, v


def solve_gamma(x, wx, inv, v, w, gamma):
    """Finite-dephasing ladder by plain quadrature; returns chi and vertex."""
    pn = D * wx * inv / (x - w - 1j * gamma)
    gam = np.linalg.solve(np.eye(len(x)) - v * pn, dipole(x).astype(complex))
    return dipole(x) @ (pn * gam), gam


def crossing(x, wx, inv, v, gamma, center):
    """Photon energy at which Im chi changes sign, near the given center."""
    def f(w):
        return solve_gamma(x, wx, inv, v, w, gamma)[0].imag
    assert f(center - gamma) < 0 < f(center + gamma)
    return brentq(f, center - gamma, center + gamma, xtol=1e-9)


def gain(chi, w):
    """Material gain in 1/cm, spin factor two included."""
    return -(EDGE + w) / (HBARC * INDEX) * 2 * COUL * DIPOLE**2 / WIDTH * chi.imag * 1e7


# thermal factor fixes the sign of the inversion
xt = np.linspace(0.0, 0.5, 60)
assert np.allclose(inversion(xt), f_e(xt) * f_h(xt) * np.expm1((xt - MU) / KT), atol=1e-11)

# spectrum: chi from its definition against the on-shell formula
g100 = C.hbar / (100e-15 * C.e)
rows, worst = [], 0.0
for w in (0.01, 0.03, 0.06, 0.09, 0.12, 0.14, 0.17, 0.20):
    chi, vertex, _, _ = solve_limit(w)
    shell = np.pi * D * inversion(w) * abs(vertex)**2
    worst = max(worst, abs(chi.imag / shell - 1))
    assert np.sign(chi.imag) == np.sign(w - MU)
    free = solve_limit(w, 0.0)[0]
    k, x, wx = grid(momentum(w))
    broad, gam = solve_gamma(x, wx, inversion(x), potential(k, k), w, g100)
    lorentz = D * np.sum(wx * inversion(x) * abs(gam)**2 * g100 / ((x - w)**2 + g100**2))
    assert abs(broad.imag - lorentz) < 1e-10
    rows.append((EDGE + w, gain(free, w), gain(chi, w), gain(broad, w)))
assert worst < 1e-8

# finite-dephasing quadrature extrapolated to zero dephasing
w_test = 0.06
k, x, wx = grid(momentum(w_test))
v = potential(k, k)
seq = [solve_gamma(x, wx, inversion(x), v, w_test, g)[0].imag for g in (1.6e-3, 8e-4, 4e-4)]
extrapolated = (8 * seq[2] - 6 * seq[1] + seq[0]) / 3
limit_value = solve_limit(w_test)[0].imag
assert abs(extrapolated / limit_value - 1) < 1e-3

# vertex at transparency and its numerical convergence
chi_mu, vertex_mu, _, _ = solve_limit(MU)
enhance = abs(vertex_mu / dipole(MU))**2
fine = abs(solve_limit(MU, 1.0, 36, 64)[1] / dipole(MU))**2
assert abs(enhance / fine - 1) < 5e-4
assert abs(chi_mu.imag) < 1e-10 and enhance > 1

# stability, reality of the modes and signs of their residues
k_mu = momentum(MU)
k, x, wx = grid(k_mu)
v_mu, inv = potential(k, k), inversion(x)
s = np.sqrt(D * wx)
vs = s[:, None] * v_mu * s
m_root = np.sqrt(inv / (x - MU))
lam = np.linalg.eigvalsh(m_root[:, None] * vs * m_root).max()
assert lam < 1
modes, right = np.linalg.eig(np.diag(x - MU) - inv[:, None] * vs)
residues = ((s * dipole(x)) @ right) * np.linalg.solve(right, inv * s * dipole(x))
assert np.abs(modes.imag).max() < 1e-9
assert np.sum(modes.real < 0) == np.sum(inv < 0)
assert (residues * modes).real.min() > -1e-12
strong = np.linalg.eigvals(np.diag(x - MU) - inv[:, None] * vs * 1.5 / lam)
growth = strong.imag.max()
assert growth > 1e-3

# approach of the crossing to the separation
h = 1e-3
slope = (solve_limit(MU + h)[0] - solve_limit(MU - h)[0]) / (2 * h)
coef = -slope.real / slope.imag
times = (50, 100, 200, 400, 800)
gammas = [C.hbar / (t * 1e-15 * C.e) for t in times]
shifts = [crossing(x, wx, inv, v_mu, g, MU) - MU for g in gammas]
ratio = [a / b for a, b in zip(shifts, gammas)]
coef_num = (8 * ratio[4] - 6 * ratio[3] + ratio[2]) / 3
assert abs(coef_num - coef) < 0.01

# control: complex, non-Hermitian interaction
eta = 0.1
chi_bad, _, y, v = solve_limit(MU, 1 + 1j * eta)
extra = eta * (y.conj() @ v @ y).real
assert abs(chi_bad.imag - extra) < 1e-10 and extra > 1e-4
bad_shift = brentq(lambda w: solve_limit(w, 1 + 1j * eta)[0].imag,
                   MU - 0.015, MU + 0.005, xtol=1e-7) - MU
assert bad_shift < -5e-4

# control: momentum-dependent exchange in the energies, with and without
# the same energies in the occupations
src_k, src_w, src_e, src_h = k, D * wx, f_e(x), f_h(x)


def exchange(kq, occ):
    """Exchange energy relative to its value at zero momentum."""
    return potential([0.0], src_k) @ (src_w * occ) - potential(kq, src_k) @ (src_w * occ)


x_ren = x + exchange(k, src_e) + exchange(k, src_h)
ex_mu = (exchange([k_mu], src_e) + exchange([k_mu], src_h))[0]
g_small = gammas[-1]


def crossing_ren(energy, weight, occupation, v, bare, center):
    """Crossing when the transition energy differs from the bare pair energy."""
    def f(w):
        pn = D * weight * occupation / (energy - w - 1j * g_small)
        gam = np.linalg.solve(np.eye(len(energy)) - v * pn, dipole(bare).astype(complex))
        return (dipole(bare) @ (pn * gam)).imag
    assert f(center - g_small) < 0 < f(center + g_small)
    return brentq(f, center - g_small, center + g_small, xtol=1e-9)


mixed = crossing_ren(x_ren, wx, inv, v_mu, x, MU + ex_mu) - MU
assert ex_mu > 2 * g_small and abs(mixed - ex_mu) < g_small
k_star = brentq(lambda q: HB2 * q**2 / (2 * MR)
                + (exchange([q], src_e) + exchange([q], src_h))[0] - MU, 0.5 * k_mu, 1.2 * k_mu)
k2, x2, wx2 = grid(k_star)
de, dh = exchange(k2, src_e), exchange(k2, src_h)
inv2 = (1 - expit((MU_E - x2 * MR / ME - de) / KT)
        - expit((MU_H - x2 * MR / MH - dh) / KT))
same = crossing_ren(x2 + de + dh, wx2, inv2, potential(k2, k2), x2, MU) - MU
assert abs(same) < g_small

# sizes of neglected effects
z = (np.arange(400) + 0.5) / 400
rho = 2 * np.sin(np.pi * z)**2
form = rho @ np.exp(-k_mu * WIDTH * np.abs(z[:, None] - z)) @ rho / 400**2
enhance_form = abs(solve_limit(MU, form)[1] / dipole(MU))**2
gap_h = 3 * np.pi**2 * HB2 / (2 * MH_Z * WIDTH**2)
mu_h2 = brentq(lambda m: MH * KT / (np.pi * HB2) * (np.logaddexp(0, m / KT)
               + np.logaddexp(0, (m - gap_h) / KT)) - DENS, -0.3, 0.3)
mu_e2 = brentq(lambda m: ME / (np.pi * HB2) * quad(
    lambda e: (1 + 2 * e / EDGE) * expit((m - e) / KT), 0, 1.5, points=[0.1])[0] - DENS,
    -0.1, 0.3)
mu_hot = level(ME, 350.0) + level(MH, 350.0)

print(f"transition edge: {EDGE:.3f} eV = {2*np.pi*HBARC/EDGE:.0f} nm")
print(f"well width: {WIDTH:.1f} nm; temperature: {TEMP:.0f} K; kT: {KT*1e3:.2f} meV")
print(f"electron, hole, reduced mass: {ME:.3f}, {MH:.3f}, {MR:.4f} m0")
print(f"relative permittivity: {EPS:.1f}; refractive index: {INDEX:.1f}")
print(f"edge dipole length: {DIPOLE:.2f} nm; momentum cut-off: {KMAX:.1f} nm^-1")
print(f"sheet density: {DENS*1e14:.2e} cm^-2")
print(f"electron quasi-Fermi level above its edge: {MU_E*1e3:.2f} meV")
print(f"hole quasi-Fermi level above its edge: {MU_H*1e3:.2f} meV")
print(f"quasi-Fermi separation: {EDGE+MU:.5f} eV = {2*np.pi*HBARC/(EDGE+MU):.1f} nm")
print(f"separation above edge: {MU*1e3:.2f} meV")
print(f"pair density of states per spin: {D:.5f} eV^-1 nm^-2")
print(f"screening wave number: {KAPPA:.4f} nm^-1")
print(f"on-shell momentum at separation: {k_mu:.4f} nm^-1")
print(f"occupations there, electron and hole: {f_e(MU):.4f}, {f_h(MU):.4f}")
print(f"pairing eigenvalue lambda: {lam:.4f}")
print(f"growth energy when V is scaled to lambda=1.5: {growth*1e3:.2f} meV")
print(f"Coulomb enhancement |Gamma/d|^2 at separation: {enhance:.4f}")
print("photon eV | gain cm^-1: free, ladder, ladder with 100 fs dephasing")
for e, a, b, c in rows:
    print(f"  {e:.3f} | {a:9.1f} {b:9.1f} {c:9.1f}")
print(f"largest relative error of on-shell identity: {worst:.1e}")
print(f"Im chi at {EDGE+w_test:.3f} eV, on shell: {limit_value:.6f} eV^-1 nm^-2")
print(f"same, extrapolated from finite dephasing: {extrapolated:.6f} eV^-1 nm^-2")
print("dephasing fs | gamma meV | crossing minus separation meV | ratio")
for t, g, sh, r in zip(times, gammas, shifts, ratio):
    print(f"  {t:4d} | {g*1e3:7.3f} | {sh*1e3:9.4f} | {r:8.4f}")
print(f"limiting ratio from slopes of chi: {coef:.4f}")
print(f"limiting ratio from crossings: {coef_num:.4f}")
print(f"crossing shift for V(1+{eta:.1f}i), zero dephasing: {bad_shift*1e3:.3f} meV")
print(f"exchange energy at on-shell momentum relative to k=0: {ex_mu*1e3:.3f} meV")
print(f"crossing shift, bare occupations, {times[-1]} fs: {mixed*1e3:.3f} meV")
print(f"crossing shift, consistent occupations, {times[-1]} fs: {same*1e3:.3f} meV")
print(f"finite-width form factor at on-shell momentum: {form:.4f}")
print(f"enhancement with V reduced by that factor: {enhance_form:.4f}")
print(f"second hole subband spacing, hard walls, mass {MH_Z:.2f} m0: {gap_h*1e3:.1f} meV")
print(f"change of separation by second hole subband: {(mu_h2-MU_H)*1e3:.2f} meV")
print(f"change of separation by electron nonparabolicity: {(mu_e2-MU_E)*1e3:.2f} meV")
print(f"change of separation at 350 K, fixed edge: {(mu_hot-MU)*1e3:.2f} meV")
print("finished without a failed check")
```

Printed output:

```
transition edge: 0.800 eV = 1550 nm
well width: 6.0 nm; temperature: 300 K; kT: 25.85 meV
electron, hole, reduced mass: 0.045, 0.150, 0.0346 m0
relative permittivity: 13.0; refractive index: 3.5
edge dipole length: 0.80 nm; momentum cut-off: 5.0 nm^-1
sheet density: 2.00e+12 cm^-2
electron quasi-Fermi level above its edge: 105.97 meV
hole quasi-Fermi level above its edge: 23.03 meV
quasi-Fermi separation: 0.92900 eV = 1334.6 nm
separation above edge: 129.00 meV
pair density of states per spin: 0.07230 eV^-1 nm^-2
screening wave number: 0.4379 nm^-1
on-shell momentum at separation: 0.3423 nm^-1
occupations there, electron and hole: 0.5648, 0.4352
pairing eigenvalue lambda: 0.2289
growth energy when V is scaled to lambda=1.5: 61.32 meV
Coulomb enhancement |Gamma/d|^2 at separation: 1.5863
photon eV | gain cm^-1: free, ladder, ladder with 100 fs dephasing
  0.810 |    6705.4    6318.6    4863.8
  0.830 |    5991.0    6801.3    5913.8
  0.860 |    4704.1    6194.7    5517.3
  0.890 |    2988.6    4385.1    3858.7
  0.920 |     743.3    1168.5     971.9
  0.940 |    -911.2   -1449.1   -1338.2
  0.970 |   -3138.8   -4820.1   -4383.7
  1.000 |   -4665.2   -6711.2   -6232.2
largest relative error of on-shell identity: 4.4e-16
Im chi at 0.860 eV, on shell: -0.128871 eV^-1 nm^-2
same, extrapolated from finite dephasing: -0.128871 eV^-1 nm^-2
dephasing fs | gamma meV | crossing minus separation meV | ratio
    50 |  13.164 |   -1.1720 |  -0.0890
   100 |   6.582 |   -0.5116 |  -0.0777
   200 |   3.291 |   -0.2385 |  -0.0725
   400 |   1.646 |   -0.1151 |  -0.0699
   800 |   0.823 |   -0.0565 |  -0.0687
limiting ratio from slopes of chi: -0.0675
limiting ratio from crossings: -0.0675
crossing shift for V(1+0.1i), zero dephasing: -2.438 meV
exchange energy at on-shell momentum relative to k=0: 2.720 meV
crossing shift, bare occupations, 800 fs: 2.660 meV
crossing shift, consistent occupations, 800 fs: -0.065 meV
finite-width form factor at on-shell momentum: 0.6834
enhancement with V reduced by that factor: 1.3510
second hole subband spacing, hard walls, mass 0.40 m0: 78.3 meV
change of separation by second hole subband: -3.63 meV
change of separation by electron nonparabolicity: -13.65 meV
change of separation at 350 K, fixed edge: -4.44 meV
finished without a failed check
```
